# Why Stacking Moves the Valence Maximum of MoS2 from K to Gamma: a program that tests the order of the valence edges

```python
"""Why a 2H stack of MoS2-like layers acquires its valence maximum at Gamma.

Result under test: to first order, and for degenerate layer levels, the
interlayer shift of a valence edge is T = w*X/2, where
w is the sulphur p weight of the monolayer state and X the Bloch sum of S-S
hopping across the gap. At Gamma the p part is pz and X = 3(N^2 Us + L^2 Up);
at K it is in-plane p and X = 1.5 L^2 (Us - Up). Thus Gamma rises far more.
N, L: vertical and lateral direction cosines of the S-S bond across the gap.
Us, Up: interlayer p-p sigma and pi hopping; Vs, Vp: Mo-S p-d hopping.
Energies in eV, lengths in nm; zero = monolayer valence edge at Gamma.
All parameters are round model values in the rough regime of MoS2.
The d levels outside the valence states are placeholders, so the conduction
edges, and with them the kind of gap, are not modelled.
Within a layer, metal-metal hopping and S-S hopping inside one sulphur plane
are absorbed in the levels at Gamma, K. Hopping between the two sulphur planes
of a layer and Mo-S hopping across the gap are left out; each would change the
lead of Gamma over K in a bilayer.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

A, HEIGHT, GAP = 0.316, 0.158, 0.30   # lattice, S height above Mo, S-S gap
Vs, Vp = -2.0, 1.2
Us, Up, DECAY = 1.0, -0.2, 0.07       # hopping at nearest distance, decay length
EP = {"G": -4.0, "K": -3.0}           # sulphur p level at each wavevector
EDGE = {"G": 0.0, "K": 0.03}          # monolayer valence edge without spin-orbit
ZETA = 0.085                          # spin-orbit shift of a pure d(+-2) orbital
ODD_LEVEL = 1.5                       # level of xz, yz when they are included
KVEC = {"G": np.zeros(2), "K": np.array([4 * np.pi / (3 * A), 0.0])}
SHIFT = np.array([0.0, A / np.sqrt(3), 0.0])
R0 = np.hypot(A / np.sqrt(3), GAP)

# d orbitals as normalized traceless symmetric tensors: z2, x2-y2, xy, xz, yz
D = np.zeros((5, 3, 3))
D[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
D[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for index, (i, j) in zip((2, 3, 4), ((0, 1), (0, 2), (1, 2))):
    D[index, i, j] = D[index, j, i] = 1 / np.sqrt(2)

# closed forms for the Mo-S Bloch couplings of the two valence states
bond = np.hypot(A / np.sqrt(3), HEIGHT)
n, l = HEIGHT / bond, A / np.sqrt(3) / bond
h = {"G": 3 * np.sqrt(2) * n * ((n**2 - l**2 / 2) * Vs + np.sqrt(3) * l**2 * Vp),
     "K": 3 / np.sqrt(2) * (np.sqrt(3) / 2 * l**3 * Vs + (2 * l - l**3) * Vp)}
level = {q: EDGE[q] - h[q]**2 / (EDGE[q] - EP[q]) for q in "GK"}
D_LEVELS = {"G": [level["G"], 0.0, 0.0, ODD_LEVEL, ODD_LEVEL],
            "K": [0.3, level["K"], level["K"], ODD_LEVEL, ODD_LEVEL]}


def bloch_sum(k, start, end, block, cut):
    """Sum block(unit vector, length) * phase over bonds of lateral size < cut."""
    total = 0
    for i in range(-4, 5):
        for j in range(-4, 5):
            v = end - start + np.array([A * (i + j / 2), A * j * np.sqrt(3) / 2, 0])
            if np.hypot(v[0], v[1]) < cut:
                r = np.linalg.norm(v)
                total = total + block(v / r, r) * np.exp(1j * k @ v[:2])
    return total


def hamiltonian(q, layers=2, scale=1.0, gap=GAP, cut=0.25, soc=0.0,
                pz=True, odd=False):
    nd = 5 if odd else 3
    m = nd + 6
    k = KVEC[q]

    def pd_block(e, r):
        De = D[:nd] @ e
        eDe = De @ e
        return (np.sqrt(1.5) * Vs * np.outer(e, eDe)
                + np.sqrt(2) * Vp * (De.T - np.outer(e, eDe)))

    def pp_block(e, r):
        b = (Us - Up) * np.outer(e, e) + Up * np.eye(3)
        if not pz:
            b[2, :] = 0
            b[:, 2] = 0
        return scale * np.exp(-(r - R0) / DECAY) * b

    H = np.zeros((layers * m, layers * m), complex)
    previous_top = None
    for layer in range(layers):
        o = layer * m
        z = np.array([0, 0, layer * (2 * HEIGHT + gap)])
        metal, sulphur = (z, z + SHIFT) if layer % 2 == 0 else (z + SHIFT, z)
        H[o:o + nd, o:o + nd] = np.diag(D_LEVELS[q][:nd])
        H[o + 1, o + 2] += -1j * soc
        H[o + 2, o + 1] += 1j * soc
        for side, sign in ((0, -1), (1, 1)):
            i = o + nd + 3 * side
            position = sulphur + np.array([0, 0, sign * HEIGHT])
            H[i:i + 3, i:i + 3] = EP[q] * np.eye(3)
            b = bloch_sum(k, position, metal, pd_block, 0.25)
            H[i:i + 3, o:o + nd] = b
            H[o:o + nd, i:i + 3] = b.conj().T
            if side == 0 and layer > 0:
                t = o - 3                      # top sulphur of the layer below
                b = bloch_sum(k, previous_top, position, pp_block, cut)
                H[t:t + 3, i:i + 3] = b
                H[i:i + 3, t:t + 3] = b.conj().T
        previous_top = position
    return H


def layer_states(q, H, layers):
    """Valence state of every isolated layer, as columns."""
    m = len(H) // layers
    P = np.zeros((len(H), layers), complex)
    for a in range(layers):
        s = slice(a * m, (a + 1) * m)
        E, C = np.linalg.eigh(H[s, s])
        P[s, a] = C[:, np.argmin(abs(E - EDGE[q]))]
    return P


def valence(q, layers=2, **options):
    """Energies of the stack states that descend from the layer valence states."""
    H = hamiltonian(q, layers, **options)
    P = layer_states(q, H, layers)
    E, C = np.linalg.eigh(H)
    weight = np.sum(abs(P.conj().T @ C)**2, axis=0)
    return np.sort(E[np.argsort(weight)[-layers:]])


# derived interlayer quantities
N, L = GAP / R0, A / np.sqrt(3) / R0
X = {"G": 3 * (N**2 * Us + L**2 * Up), "K": 1.5 * L**2 * (Us - Up)}
w = {q: h[q]**2 / (h[q]**2 + (EDGE[q] - EP[q])**2) for q in "GK"}
T = {q: w[q] * X[q] / 2 for q in "GK"}


def parity_edge(q, sign):
    """Upper root of the two-layer secular equation for one sign under the
    twofold rotation that exchanges the layers (valid at both Gamma and K)."""
    x = sign * X[q]

    def f(E):
        return (E - level[q] - h[q]**2 / 2
                * (1 / (E - EP[q]) + 1 / (E - EP[q] - x)))
    return brentq(f, max(EP[q], EP[q] + x) + 1e-6, 10.0, xtol=1e-13)


# monolayer edges, orbital content, first-order couplings and full splittings
pair = {}
for q in "GK":
    assert abs(valence(q, 1)[0] - EDGE[q]) < 1e-9
    H = hamiltonian(q)
    P = layer_states(q, H, 2)
    p_part = abs(P[3:9, 0])**2
    pz_weight = p_part[2] + p_part[5]
    plane_weight = p_part.sum() - pz_weight
    allowed, forbidden = ((pz_weight, plane_weight) if q == "G"
                          else (plane_weight, pz_weight))
    assert abs(allowed - w[q]) < 1e-9 and forbidden < 1e-12
    coupling = abs(P[:9, 0].conj() @ H[:9, 9:] @ P[9:, 1])
    assert abs(coupling - abs(T[q])) < 1e-9
    pair[q] = valence(q)
    predicted = sorted([parity_edge(q, 1), parity_edge(q, -1)])
    assert np.allclose(pair[q], predicted, atol=1e-8)
split = {q: pair[q][1] - pair[q][0] for q in "GK"}
assert split["G"] > 5 * split["K"]

# conduction states at K (mostly z2): no first-order coupling between layers
H = hamiltonian("K")
conduction = []
for s in (slice(0, 9), slice(9, 18)):
    E, C = np.linalg.eigh(H[s, s])
    conduction.append(C[:, np.argmax(abs(C[0])**2 * (E > 0.5))])
cond_coupling = abs(conduction[0].conj() @ H[:9, 9:] @ conduction[1])
assert cond_coupling < 1e-9

# spin-orbit coupling at K, opposite in the two layers for one spin
lam = (1 - w["K"]) * ZETA
K_top = {a: valence("K", a, soc=ZETA)[-1] if a > 1 else
         max(valence("K", 1, soc=ZETA)[0], valence("K", 1, soc=-ZETA)[0])
         for a in (1, 2, 3, 4)}
K_formula = pair["K"].mean() + np.hypot(lam, split["K"] / 2)
assert abs(K_top[1] - EDGE["K"] - lam) < 1e-3
assert abs(K_top[2] - K_formula) < 1e-3   # higher orders in ZETA and X remain

# many layers: weak-coupling chain law and bulk limit
G_top = {a: valence("G", a)[-1] for a in (1, 2, 3, 4, 40)}
small = 1e-3
for a in (2, 3, 4, 7):
    ratio = valence("G", a, scale=small)[-1] / (small * T["G"])
    assert abs(ratio - 2 * np.cos(np.pi / (a + 1))) < 3e-3
bulk = brentq(lambda E: E - level["G"] - h["G"]**2 / (E - EP["G"] - X["G"]),
              EP["G"] + X["G"] + 1e-6, 10.0)
assert 0 < bulk - G_top[40] < 0.01

# change of order, and its cause: without the pz channel it does not occur
assert G_top[1] < K_top[1] and G_top[2] > K_top[2]
G_no_pz = valence("G", pz=False)[-1]
K_no_pz = valence("K", pz=False, soc=ZETA)[-1]
assert G_no_pz < K_no_pz


def order(gap):
    return valence("G", gap=gap)[-1] - valence("K", gap=gap, soc=ZETA)[-1]


gap_switch = brentq(order, GAP, 0.7, xtol=1e-6)
assert order(gap_switch - 0.01) > 0 > order(gap_switch + 0.01)

# sizes of some neglected effects
far = {q: valence(q, cut=0.6) for q in "GK"}
far_K_top = valence("K", cut=0.6, soc=ZETA)[-1]
with_odd = {q: np.ptp(valence(q, odd=True)) for q in "GK"}
assert abs(with_odd["G"] - split["G"]) < 1e-8
assert far["G"][-1] > far_K_top
r_metal = np.hypot(A / np.sqrt(3), 2 * HEIGHT + GAP)
metal_factor = np.exp(-(r_metal - R0) / DECAY)
kT = const.k * 300 / const.e

print(f"Lattice constant, S height, S-S gap: {A}, {HEIGHT}, {GAP:.2f} nm")
print(f"Mo-S hopping sigma, pi: {Vs}, {Vp} eV")
print(f"S-S interlayer hopping sigma, pi: {Us}, {Up} eV; decay {DECAY} nm")
print(f"S p level at Gamma, K: {EP['G']}, {EP['K']} eV")
print(f"Monolayer edge without spin-orbit, Gamma, K: {EDGE['G']}, {EDGE['K']} eV")
print(f"Mo-S bond: {bond:.4f} nm; n^2 = {n**2:.4f}, l^2 = {l**2:.4f}")
print(f"S-S distance across gap: {R0:.4f} nm; N^2 = {N**2:.4f}, L^2 = {L**2:.4f}")
for q, name in (("G", "Gamma"), ("K", "K")):
    print(f"{name}: Mo-S Bloch coupling h = {h[q]:.4f} eV")
    print(f"{name}: dressed d level = {level[q]:.4f} eV")
    print(f"{name}: sulphur p weight w = {w[q]:.4f}")
    print(f"{name}: S-S Bloch coupling X = {X[q]:.4f} eV")
    print(f"{name}: first-order T = {T[q]:.4f} eV, 2T = {2*T[q]:.4f} eV")
    print(f"{name}: full bilayer edges {pair[q][0]:.4f}, {pair[q][1]:.4f} eV")
    print(f"{name}: full bilayer splitting {split[q]:.4f} eV")
print(f"Ratio T_Gamma/T_K: {T['G']/T['K']:.2f}")
print(f"  from weights {w['G']/w['K']:.2f}, from bond sums {X['G']/X['K']:.2f}")
print(f"Ratio of full splittings: {split['G']/split['K']:.2f}")
print(f"First-order K conduction coupling below 1e-9 eV: {cond_coupling < 1e-9}")
print(f"Spin-orbit: pure d shift {ZETA} eV, K valence lambda {lam:.4f} eV")
print(f"Bilayer K top: full {K_top[2]:.4f} eV, root formula {K_formula:.4f} eV")
for a in (1, 2, 3, 4):
    print(f"{a} layer(s): Gamma top {G_top[a]:.4f}, K top {K_top[a]:.4f}, "
          f"Gamma-K {G_top[a]-K_top[a]:+.4f} eV")
print(f"Gamma top, 40 layers: {G_top[40]:.4f} eV; bulk formula: {bulk:.4f} eV")
print(f"Bilayer without pz channel: Gamma {abs(G_no_pz):.4f}, K {K_no_pz:.4f} eV")
print(f"S-S gap for equal Gamma and K tops, nearest S-S bonds only: {gap_switch:.4f} nm")
print(f"  widening needed: {gap_switch-GAP:.4f} nm")
print(f"Farther S-S neighbours: Gamma splitting {np.ptp(far['G']):.4f} eV")
print(f"Farther S-S neighbours: K splitting {np.ptp(far['K']):.4f} eV")
print(f"Farther S-S neighbours: Gamma-K {far['G'][-1]-far_K_top:+.4f} eV")
print(f"With xz, yz at {ODD_LEVEL} eV: K splitting {with_odd['K']:.4f} eV")
print(f"Mo-Mo distance across gap: {r_metal:.4f} nm")
print(f"  decay factor relative to S-S: {metal_factor:.4f}")
print(f"Thermal energy at 300 K: {kT:.4f} eV")
print("all tests passed")
```

Running it gives:

```
Lattice constant, S height, S-S gap: 0.316, 0.158, 0.30 nm
Mo-S hopping sigma, pi: -2.0, 1.2 eV
S-S interlayer hopping sigma, pi: 1.0, -0.2 eV; decay 0.07 nm
S p level at Gamma, K: -4.0, -3.0 eV
Monolayer edge without spin-orbit, Gamma, K: 0.0, 0.03 eV
Mo-S bond: 0.2413 nm; n^2 = 0.4286, l^2 = 0.5714
S-S distance across gap: 0.3511 nm; N^2 = 0.7300, L^2 = 0.2700
Gamma: Mo-S Bloch coupling h = 2.5052 eV
Gamma: dressed d level = -1.5690 eV
Gamma: sulphur p weight w = 0.2817
Gamma: S-S Bloch coupling X = 2.0280 eV
Gamma: first-order T = 0.2857 eV, 2T = 0.5714 eV
Gamma: full bilayer edges -0.2037, 0.4393 eV
Gamma: full bilayer splitting 0.6429 eV
K: Mo-S Bloch coupling h = 1.1619 eV
K: dressed d level = -0.4155 eV
K: sulphur p weight w = 0.1282
K: S-S Bloch coupling X = 0.4860 eV
K: first-order T = 0.0311 eV, 2T = 0.0623 eV
K: full bilayer edges 0.0027, 0.0662 eV
K: full bilayer splitting 0.0635 eV
Ratio T_Gamma/T_K: 9.17
  from weights 2.20, from bond sums 4.17
Ratio of full splittings: 10.13
First-order K conduction coupling below 1e-9 eV: True
Spin-orbit: pure d shift 0.085 eV, K valence lambda 0.0741 eV
Bilayer K top: full 0.1150 eV, root formula 0.1151 eV
1 layer(s): Gamma top -0.0000, K top 0.1043, Gamma-K -0.1043 eV
2 layer(s): Gamma top 0.4393, K top 0.1150, Gamma-K +0.3243 eV
3 layer(s): Gamma top 0.5868, K top 0.1248, Gamma-K +0.4620 eV
4 layer(s): Gamma top 0.6487, K top 0.1272, Gamma-K +0.5215 eV
Gamma top, 40 layers: 0.7417 eV; bulk formula: 0.7428 eV
Bilayer without pz channel: Gamma 0.0000, K 0.1150 eV
S-S gap for equal Gamma and K tops, nearest S-S bonds only: 0.4024 nm
  widening needed: 0.1024 nm
Farther S-S neighbours: Gamma splitting 0.7174 eV
Farther S-S neighbours: K splitting 0.0746 eV
Farther S-S neighbours: Gamma-K +0.3820 eV
With xz, yz at 1.5 eV: K splitting 0.0626 eV
Mo-Mo distance across gap: 0.6424 nm
  decay factor relative to S-S: 0.0156
Thermal energy at 300 K: 0.0259 eV
all tests passed
```
